# Phase-averaged transmission of two single-mode scatterers: a numerical check

```python
# RESULT UNDER TEST: for two single-mode scatterers with transmissions T1, T2 and
# inner reflections R1, R2, the coherent transmission averaged over a uniform
# round-trip phase theta equals T1*T2/(1 - R1*R2), the incoherent result.
# Symbols: k wave number (1/nm), L barrier distance (nm), S delta strength (eV nm),
# beta = m S/(hbar^2 k), rho = sqrt(R1 R2), EF Fermi energy above the subband (eV).
# The reference transmission comes from matching wavefunctions at delta barriers.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson

C2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/(2 m0), eV nm^2
KB = const.k / const.e                                  # eV/K
R_QUANTUM = const.h / (2 * const.e**2) / 1e3            # kOhm

# Model parameters (rough typical values for an InGaAs wire with InAlAs barriers)
mass, EF, L, width = 0.055, 0.060, 62.0, 10.0
height, w1, w2 = 0.5, 0.8, 1.2
S1, S2 = height * w1, height * w2


def wave_number(E):
    return np.sqrt(E * mass / C2)


def beta(S, k):
    return S * mass / (2 * C2 * k)


def matched(k, positions, strengths):
    """T and R from continuity and slope jump, starting from the outgoing wave."""
    A, B = 1.0 + 0j, 0.0 + 0j
    for x, S in zip(reversed(positions), reversed(strengths)):
        b, ph = beta(S, k), np.exp(2j * k * x)
        A, B = A + 1j * b * (A + B / ph), B - 1j * b * (A * ph + B)
    return 1 / np.abs(A)**2, np.abs(B / A)**2


def round_trip_phase(k, dist):
    return 2 * k * dist - np.pi - np.arctan(beta(S1, k)) - np.arctan(beta(S2, k))


def incoherent(Ta, Tb):
    return Ta * Tb / (1 - (1 - Ta) * (1 - Tb))


kF = wave_number(EF)
T1, R1 = matched(kF, [0.0], [S1])
T2, R2 = matched(kF, [0.0], [S2])
rho = np.sqrt(R1 * R2)
T_inc = T1 * T2 / (1 - R1 * R2)
for T, R, S in ((T1, R1, S1), (T2, R2, S2)):
    assert abs(T + R - 1) < 1e-12
    assert abs(T - 1 / (1 + beta(S, kF)**2)) < 1e-12

# Sweep the distance through exactly one period of the round-trip phase
N = 400
half_wave = np.pi / kF
dist = L + half_wave * np.arange(N) / N
T_coh, R_coh = matched(kF, [0.0, dist], [S1, S2])
theta = round_trip_phase(kF, dist)
assert np.allclose(T_coh + R_coh, 1, atol=1e-11)
assert np.allclose(T_coh, T1 * T2 / (1 + rho**2 - 2 * rho * np.cos(theta)), rtol=1e-9)
T_avg = T_coh.mean()
assert abs(T_avg - T_inc) < 1e-11
T_max, T_min = T1 * T2 / (1 - rho)**2, T1 * T2 / (1 + rho)**2
# the grid may miss the extremum by half a phase step, hence 1e-3
assert abs(T_coh.max() / T_max - 1) < 1e-3 and abs(T_coh.min() / T_min - 1) < 1e-3
for n in range(1, 6):
    assert abs(np.mean(T_coh * np.exp(1j * n * theta)) - T_inc * rho**n) < 1e-11

# Probabilities followed bounce by bounce, without any phase
flux, T_bounce = T1, 0.0
for _ in range(200):
    T_bounce += flux * T2
    flux *= R2
    flux *= R1
assert abs(T_bounce - T_avg) < 1e-11
assert abs((1 - T_avg) / T_avg - (1 - T1) / T1 - (1 - T2) / T2) < 1e-9

# Lossy scatterers: inner amplitudes from a linear system, arbitrary complex values
ta, ra, tb, rb = 0.6 * np.exp(0.3j), 0.5 * np.exp(1.1j), 0.4j, -0.7 + 0.1j
lossy = []
for ph in 2 * np.pi * np.arange(N) / N:
    hop = np.exp(0.5j * ph)
    right, left = np.linalg.solve([[1, -ra * hop], [-rb * hop, 1]], [ta, 0])
    lossy.append(abs(right * tb)**2 if False else abs(tb * hop * right)**2)
assert abs(np.mean(lossy) - abs(ta * tb)**2 / (1 - abs(ra * rb)**2)) < 1e-12

# Averages of other functions of T, and an incomplete phase average
mean_inverse, typical = np.mean(1 / T_coh), np.exp(np.mean(np.log(T_coh)))
assert abs(mean_inverse - (1 + R1 * R2) / (T1 * T2)) < 1e-9
assert abs(typical - T1 * T2) < 1e-11
shift = (0 - round_trip_phase(kF, L)) / (2 * kF)
two_L = L + shift + np.array([0, half_wave / 2])        # theta = 0 and pi
two_point = matched(kF, [0.0, two_L], [S1, S2])[0].mean()
assert abs(two_point - T_inc * (1 + rho**2) / (1 - rho**2)) < 1e-10

# Three scatterers (the third equals the first), both phases averaged independently
g = half_wave * np.arange(200) / 200
da, db = (L + g)[:, None], (L + g)[None, :]
T_three = matched(kF, [0.0, da, da + db], [S1, S2, S1])[0].mean()
a3, b3, c3 = T1 * T2, 1 + R1 * R2, 2 * rho
closed3 = a3 * T1 / np.sqrt((b3 * T1 + a3 * R1)**2 - (c3 * T1)**2)
T_three_inc = incoherent(T_inc, T1)
assert abs(T_three - closed3) < 1e-10
assert T_three < 0.99 * T_three_inc


# Thermal smearing: harmonic n is multiplied by n x / sinh(n x) if theta is linear
# in energy and T1, T2 are constant over the thermal window
def smeared(Tinc, r, th0, x):
    n = np.arange(1, 60)
    return Tinc * (1 + 2 * np.sum(r**n * np.cos(n * th0) * n * x / np.sinh(n * x)))


slope, r_test, th_test = 0.4, 0.6, 0.7
direct = quad(lambda u: (1 - r_test**2) / (4 * np.cosh(u / 2)**2)
              / (1 + r_test**2 - 2 * r_test * np.cos(th_test + slope * u)),
              -45, 45, limit=500, epsabs=1e-11)[0]
assert abs(direct - smeared(1.0, r_test, th_test, np.pi * slope)) < 1e-8


def thermal(temp):
    """Energy integrals of coherent and incoherent transmission with -df/dE."""
    kT = KB * temp
    E = np.linspace(max(1e-6, EF - 35 * kT), EF + 35 * kT, 200001)
    weight = 1 / (4 * kT * np.cosh((E - EF) / (2 * kT))**2)
    k = wave_number(E)
    Ta, Tb = matched(k, [0.0], [S1])[0], matched(k, [0.0], [S2])[0]
    coh = matched(k, [0.0, L], [S1, S2])[0]
    return simpson(coh * weight, x=E), simpson(incoherent(Ta, Tb) * weight, x=E)


dE = 1e-5
dtheta_dE = (round_trip_phase(wave_number(EF + dE), L)
             - round_trip_phase(wave_number(EF - dE), L)) / (2 * dE)
hbar_v = 2 * C2 * kF / mass                             # eV nm
velocity = hbar_v * 1e-9 * const.e / const.hbar         # m/s
theta0 = round_trip_phase(kF, L)
T_at_L = matched(kF, [0.0, L], [S1, S2])[0]
temps = (4, 77, 300)
heat = {t: thermal(t) for t in temps}
x_of = {t: np.pi * KB * t * dtheta_dE for t in temps}
series4 = smeared(T_inc, rho, theta0, x_of[4])
# 1.5 %: the series holds T1, T2 and dtheta/dE constant over the thermal window
assert abs(series4 / heat[4][0] - 1) < 0.015
assert heat[4][0] > 2 * heat[4][1]
assert abs(heat[300][0] / heat[300][1] - 1) < 0.01


# Neglected effects, sized for the same numbers; the barrier height stays fixed when
# the barrier mass changes, so the shift of the transverse energy is left out
def rectangular(V, w, m_b):
    """Barrier of finite width; psi and psi'/m are continuous."""
    q = np.sqrt((V - EF) * m_b / C2)
    psi, phi = 1.0, 1j * kF / mass
    psi0 = np.cosh(q * w) * psi - np.sinh(q * w) * m_b / q * phi
    phi0 = -np.sinh(q * w) * q / m_b * psi + np.cosh(q * w) * phi
    return 1 / abs((psi0 + phi0 * mass / (1j * kF)) / 2)**2


assert abs(rectangular(1000 * height, w1 / 1000, mass) / T1 - 1) < 0.005
m_barrier = 0.075
rect_same = [rectangular(height, w, mass) for w in (w1, w2)]
rect_heavy = [rectangular(height, w, m_barrier) for w in (w1, w2)]

m_bulk, alpha = 0.041, 1.2                              # m0, 1/eV


def kane_energy(gamma):
    return (-1 + np.sqrt(1 + 4 * alpha * gamma)) / (2 * alpha)


unit = C2 / m_bulk * (np.pi / width)**2
eps1, eps2 = kane_energy(2 * unit), kane_energy(5 * unit)
eps = eps1 + EF
k_np = np.sqrt((eps * (1 + alpha * eps) - 2 * unit) * m_bulk / C2)
m_bottom = m_bulk * (1 + 2 * alpha * eps1)
v_ratio = k_np / (m_bulk * (1 + 2 * alpha * eps)) / (kF / mass)
kT300 = KB * 300
f_low = 1 / (1 + np.exp(-EF / kT300))
f_high = 1 / (1 + np.exp((eps2 - eps1 - EF) / kT300))
mobility = 5000.0                                       # cm^2/Vs, rough, 300 K
tau = mobility * 1e-4 * mass * const.m_e / const.e
mfp = 2 * velocity * tau * 1e9                          # backscattering length, nm
T_phonon = 1 / (1 / T_inc + L / mfp)

print(f"Mass {mass} m0; EF {EF*1e3:.0f} meV; L {L:.0f} nm; wire width {width:.0f} nm")
print(f"Barrier height {height} eV; widths {w1}, {w2} nm; S1, S2 = {S1:.2f}, {S2:.2f} eV nm")
print(f"Wave number k = {kF:.4f} 1/nm; velocity = {velocity:.3e} m/s")
print(f"beta1, beta2 = {beta(S1, kF):.4f}, {beta(S2, kF):.4f}")
print(f"T1, R1 = {T1:.4f}, {R1:.4f}")
print(f"T2, R2 = {T2:.4f}, {R2:.4f}")
print(f"R1*R2 = {R1*R2:.4f}; rho = {rho:.4f}")
print(f"Distance change for one phase period = {half_wave:.2f} nm")
print(f"Coherent T: minimum {T_min:.4f}, maximum {T_max:.4f}")
print(f"Phase-averaged coherent T (matching) = {T_avg:.10f}")
print(f"Incoherent T1*T2/(1-R1*R2)           = {T_inc:.10f}")
print(f"Bounce terms n=0,1,2: {T1*T2:.4f}, {T1*T2*rho**2:.4f}, {T1*T2*rho**4:.4f}")
print(f"h/(2e^2) = {R_QUANTUM:.3f} kOhm; resistance at T_inc = {R_QUANTUM/T_inc:.2f} kOhm")
print(f"Mean of 1/T = {mean_inverse:.4f}; 1/(mean T) = {1/T_avg:.4f}")
print(f"exp(mean ln T) = {typical:.4f}")
print(f"Average over theta = 0 and pi only = {two_point:.4f}")
print(f"Three scatterers: averaged {T_three:.4f}, incoherent {T_three_inc:.4f}")
print(f"At L: theta mod 2pi = {theta0 % (2*np.pi):.4f} rad; coherent T = {T_at_L:.4f}")
print(f"dtheta/dE = {dtheta_dE:.1f} rad/eV; without barrier phases {2*L/hbar_v:.1f} rad/eV")
print(f"Energy for one phase period from the slope at the Fermi energy = {2*np.pi/dtheta_dE*1e3:.2f} meV")
for t in temps:
    print(f"{t} K: kT = {KB*t*1e3:.3f} meV; L_T = {hbar_v/(2*np.pi*KB*t):.2f} nm; "
          f"x = {x_of[t]:.3f}; x/sinh x = {x_of[t]/np.sinh(x_of[t]):.2e}")
    print(f"{t} K: thermal T coherent {heat[t][0]:.4f}, incoherent {heat[t][1]:.4f}")
print(f"4 K: T from the harmonic series = {series4:.4f}")
print("NEGLECTED EFFECTS")
print(f"Finite width, same mass: T1, T2 = {rect_same[0]:.4f}, {rect_same[1]:.4f}; "
      f"T_inc = {incoherent(*rect_same):.4f}")
print(f"Finite width, barrier mass {m_barrier} m0: T1, T2 = {rect_heavy[0]:.4f}, "
      f"{rect_heavy[1]:.4f}; T_inc = {incoherent(*rect_heavy):.4f}")
print(f"Nonparabolicity: bulk mass {m_bulk} m0, alpha {alpha} 1/eV")
print(f"  mass at subband bottom {m_bottom:.4f} m0; velocity ratio to model {v_ratio:.3f}")
print(f"With hard walls the next subbands (two) lie {(eps2-eps1)*1e3:.0f} meV above the first")
print(f"  300 K weight: first {f_low:.4f}, next two together {2*f_high:.4f}")
print(f"Phonons at 300 K: mobility {mobility:.0f} cm2/Vs; backscattering length {mfp:.0f} nm")
print(f"  T_inc at the Fermi energy with phonon backscattering in series = {T_phonon:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Mass 0.055 m0; EF 60 meV; L 62 nm; wire width 10 nm
Barrier height 0.5 eV; widths 0.8, 1.2 nm; S1, S2 = 0.40, 0.60 eV nm
Wave number k = 0.2943 1/nm; velocity = 6.195e+05 m/s
beta1, beta2 = 0.9810, 1.4715
T1, R1 = 0.5096, 0.4904
T2, R2 = 0.3159, 0.6841
R1*R2 = 0.3355; rho = 0.5792
Distance change for one phase period = 10.67 nm
Coherent T: minimum 0.0646, maximum 0.9092
Phase-averaged coherent T (matching) = 0.2422628091
Incoherent T1*T2/(1-R1*R2)           = 0.2422628091
Bounce terms n=0,1,2: 0.1610, 0.0540, 0.0181
h/(2e^2) = 12.906 kOhm; resistance at T_inc = 53.27 kOhm
Mean of 1/T = 8.2956; 1/(mean T) = 4.1277
exp(mean ln T) = 0.1610
Average over theta = 0 and pi only = 0.4869
Three scatterers: averaged 0.1717, incoherent 0.1965
At L: theta mod 2pi = 0.1864 rad; coherent T = 0.8167
dtheta/dE = 312.2 rad/eV; without barrier phases 304.1 rad/eV
Energy for one phase period from the slope at the Fermi energy = 20.13 meV
4 K: kT = 0.345 meV; L_T = 188.27 nm; x = 0.338; x/sinh x = 9.81e-01
4 K: thermal T coherent 0.7693, incoherent 0.2423
77 K: kT = 6.635 meV; L_T = 9.78 nm; x = 6.507; x/sinh x = 1.94e-02
77 K: thermal T coherent 0.2452, incoherent 0.2405
300 K: kT = 25.852 meV; L_T = 2.51 nm; x = 25.352; x/sinh x = 4.95e-10
300 K: thermal T coherent 0.2288, incoherent 0.2288
4 K: T from the harmonic series = 0.7684
NEGLECTED EFFECTS
Finite width, same mass: T1, T2 = 0.4762, 0.2557; T_inc = 0.1995
Finite width, barrier mass 0.075 m0: T1, T2 = 0.4431, 0.2214; T_inc = 0.1732
Nonparabolicity: bulk mass 0.041 m0, alpha 1.2 1/eV
  mass at subband bottom 0.0562 m0; velocity ratio to model 0.918
With hard walls the next subbands (two) lie 174 meV above the first
  300 K weight: first 0.9106, next two together 0.0239
Phonons at 300 K: mobility 5000 cm2/Vs; backscattering length 194 nm
  T_inc at the Fermi energy with phonon backscattering in series = 0.2248
ALL CHECKS PASSED
```
